# Why a rare-earth magnet may release only R ln 2 on ordering: test program

```python
"""
Result under test: a magnet of half-integer-J ions with an isolated Kramers
doublet recovers R ln 2 (not R ln(2J+1)) through its ordering anomaly; the rest
comes from Schottky heat capacity of the crystal-field (CEF) levels.

Symbols: energies are divided by k_B and given in kelvin.
J: total angular momentum; B20, B44: CEF parameters; M = <Jz>;
I: mean-field exchange constant, H = H_cef - I*M*Jz + I*M^2/2;
T_N: ordering temperature; gap: first CEF excitation; s: entropy / R per ion;
K: Ising coupling / temperature; z: number of neighbours.
"""
import numpy as np
import mpmath
from scipy.constants import R, k as k_B, e as e_charge
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq


def spin_matrices(j):
    m = j - np.arange(int(round(2 * j + 1)))
    jp = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.diag(m), jp


def entropy(levels, T):
    x = (levels - levels.min()) / T
    w = np.exp(-x)
    return np.log(w.sum()) + (w @ x) / w.sum()


# ---------- Kramers degeneracy for random time-reversal-even Hamiltonians
rng = np.random.default_rng(4)


def random_even_levels(j):
    jz, jp = spin_matrices(j)
    ops = [(jp + jp.T) / 2, (jp - jp.T) / 2j, jz]

    def quadratic():
        a = rng.normal(size=(3, 3))
        a = a + a.T
        return sum(a[i, k] * ops[i] @ ops[k]
                   for i in range(3) for k in range(3))
    q1, q2 = quadratic(), quadratic()
    return np.linalg.eigvalsh(q1 + 0.1 * q2 @ q2)


half_integer = random_even_levels(4.5)
integer = random_even_levels(4.0)
kramers_split = np.max(half_integer[1::2] - half_integer[::2])
integer_split = np.min(np.diff(integer))
assert kramers_split < 1e-9
assert integer_split > 1e-6

# ---------- crystal field of the model ion
J, L_orb, S_spin = 4.5, 6.0, 1.5
B20, B44 = -5.0, 0.2
g_lande = 1 + (J*(J+1) + S_spin*(S_spin+1) - L_orb*(L_orb+1)) / (2*J*(J+1))
Jz, Jp = spin_matrices(J)
Jx = (Jp + Jp.T) / 2
n_states = len(Jz)
Jp4 = np.linalg.matrix_power(Jp, 4)
H_cef = B20 * (3 * Jz @ Jz - J*(J+1) * np.eye(n_states)) \
    + B44 * (Jp4 + Jp4.T) / 2
E, V = np.linalg.eigh(H_cef)
E = E - E[0]
assert np.max(E[1::2] - E[::2]) < 1e-9
gap = E[2]
doublet = V[:, :2]
m_long = np.linalg.eigvalsh(doublet.T @ Jz @ doublet)[-1]
m_trans = np.linalg.eigvalsh(doublet.T @ Jx @ doublet)[-1]


def thermal(h, T):
    """Return <Jz> and <H_cef> for H_cef - h*Jz."""
    e, v = np.linalg.eigh(H_cef - h * Jz)
    p = np.exp(-(e - e[0]) / T)
    p /= p.sum()
    m = p @ (np.diag(Jz)[:, None] * v**2).sum(axis=0)
    return m, p @ e + h * m


def susceptibility(T):
    """Isothermal d<Jz>/dh at h = 0, Curie and Van Vleck parts."""
    p = np.exp(-E / T)
    p /= p.sum()
    a = V.T @ Jz @ V
    de = E[None, :] - E[:, None]
    dp = p[:, None] - p[None, :]
    same = np.abs(de) < 1e-7
    kernel = np.where(same, p[:, None] / T, dp / np.where(same, 1.0, de))
    return np.sum(a**2 * kernel)


def ordered_phase(T_N):
    """Exchange constant, low-T <Jz>, entropy from integrating dU/T."""
    chi = susceptibility(T_N)
    assert abs(thermal(1e-3, T_N)[0] / 1e-3 / chi - 1) < 1e-5
    I = 1 / chi
    trial = np.linspace(0.01, J, 200)
    assert all(thermal(I * M, 1.01 * T_N)[0] < M for M in trial)
    temps = T_N * np.linspace(0.02, 1.0, 350)
    M_list, U_list = [], []
    for T in temps:
        if T < 0.9999 * T_N:
            M = brentq(lambda x: thermal(I * x, T)[0] - x, 1e-3, J + 0.1)
        else:
            M = 0.0
        M_list.append(M)
        U_list.append(thermal(I * M, T)[1] - I * M**2 / 2)
    assert np.all(np.diff(M_list) < 1e-8)      # order melts steadily
    assert M_list[-2] < 0.2 * M_list[0]        # and continuously
    s = np.sum(np.diff(U_list) / ((temps[1:] + temps[:-1]) / 2))
    return I, M_list[0], s


T_N, T_N_high = 5.0, 60.0
I_low, M_low, s_low = ordered_phase(T_N)
I_high, M_high, s_high = ordered_phase(T_N_high)
s_cef_low, s_cef_high = entropy(E, T_N), entropy(E, T_N_high)
# tolerance: finite temperature step of the dU/T sum
assert abs(s_low - s_cef_low) < 1e-3
assert abs(s_high - s_cef_high) < 1e-3
assert abs(s_low - np.log(2)) < 1e-3
assert s_high > 1.2 * np.log(2)

# ---------- isolation criterion


def two_doublet_excess(x):
    return np.log1p(np.exp(-x)) + x / (np.exp(x) + 1)


two = np.array([0.0, 0.0, 3.0, 3.0])
assert abs(entropy(two, 1.0) - np.log(2) - two_doublet_excess(3.0)) < 1e-12
excess_12 = entropy(E, gap / 12) - np.log(2)
assert abs(excess_12 / (13 * np.exp(-12.0)) - 1) < 0.01
x_one_percent = brentq(
    lambda x: two_doublet_excess(x) - 0.01 * np.log(2), 1, 30)

# ---------- window plateau: three ions, full J space, isotropic exchange
one = np.eye(n_states)


def place(a, b, c):
    return np.kron(np.kron(a, b), c)


pair_coupling, T_window = 0.05, 12.0
H3 = place(H_cef, one, one) + place(one, H_cef, one) + place(one, one, H_cef)
for a, b, w in ((Jz, Jz, 1.0), (Jp, Jp.T, 0.5), (Jp.T, Jp, 0.5)):
    H3 = H3 + pair_coupling * w * (place(a, b, one) + place(one, a, b))
E3 = np.linalg.eigvalsh(H3)
s_window = entropy(E3, T_window) / 3
assert abs(s_window / np.log(2) - 1) < 0.01

# ---------- Schottky part above T_N
T_grid = np.geomspace(T_N, 1e5, 6000)
P = np.exp(-E[None, :] / T_grid[:, None])
P /= P.sum(axis=1, keepdims=True)
C_cef = (P @ E**2 - (P @ E)**2) / T_grid**2
s_above = trapezoid(C_cef, np.log(T_grid))
assert abs(s_low + s_above - np.log(n_states)) < 2e-3
i_peak = int(np.argmax(C_cef))
T_peak, C_peak = T_grid[i_peak], R * C_cef[i_peak]
n_maxima = int(np.sum((C_cef[1:-1] > C_cef[:-2])
                      & (C_cef[1:-1] > C_cef[2:])))
dev = E - E.mean()
kappa2, kappa3 = np.mean(dev**2), np.mean(dev**3)
T_hot = 3000.0
series = np.log(n_states) - kappa2/(2*T_hot**2) + kappa3/(3*T_hot**3)
assert abs(entropy(E, T_hot) - series) < 0.01 * kappa2 / (2 * T_hot**2)
T_room = 300.0
s_room = entropy(E, T_room)
T90, T99 = [brentq(lambda T: entropy(E, T) - f * np.log(n_states), 5, 5000)
            for f in (0.90, 0.99)]

# ---------- short-range order: loop-free lattice and square lattice


def tree_entropy(z):
    K = np.arctanh(1 / (z - 1))
    return np.log(2) + z / 2 * (np.log(np.cosh(K)) - K * np.tanh(K))


bits = 1 - 2 * ((np.arange(2**7)[:, None] >> np.arange(7)) & 1)
K_star = 0.4
star_levels = -K_star * bits[:, 0] * bits[:, 1:].sum(axis=1)
star_formula = 7*np.log(2) + 6*(np.log(np.cosh(K_star))
                                - K_star*np.tanh(K_star))
assert abs(entropy(star_levels, 1.0) - star_formula) < 1e-10


def cavity_field(K, z):
    u = 0.5
    for _ in range(5000):
        u = np.arctanh(np.tanh(K) * np.tanh((z - 1) * u))
    return u


K_tree = np.arctanh(1 / 5)
assert cavity_field(0.98 * K_tree, 6) < 1e-6
assert cavity_field(1.02 * K_tree, 6) > 0.01


def strip_log_z(width, K):
    s = 1.0 - 2 * ((np.arange(2**width)[:, None] >> np.arange(width)) & 1)
    row = (s * np.roll(s, 1, axis=1)).sum(axis=1)
    transfer = np.exp(K * (s @ s.T) + K/2 * (row[:, None] + row[None, :]))
    return np.log(np.linalg.eigvalsh(transfer)[-1]) / width


K_square, dK = np.arcsinh(1.0) / 2, 1e-4
strip = {}
for width in (8, 10):
    slope = (strip_log_z(width, K_square + dK)
             - strip_log_z(width, K_square - dK)) / (2 * dK)
    strip[width] = strip_log_z(width, K_square) - K_square * slope
s_square = (100 * strip[10] - 64 * strip[8]) / 36
closed_form = np.log(2)/2 + 2*float(mpmath.catalan)/np.pi \
    - np.sqrt(2)*K_square
# tolerance: terms beyond 1/width^2 in the extrapolation
assert abs(s_square - closed_form) < 3e-4
s_tree4, s_tree6 = tree_entropy(4), tree_entropy(6)
assert s_square < s_tree4 < s_tree6 < np.log(2)

# ---------- other neglected contributions, rough inputs
theta_D, gamma_el, E_multiplet = 150.0, 5e-3, 2700.0


def lattice_entropy(T):
    def mode(y):
        x = theta_D * y / T
        return y**2 * (x / np.expm1(x) - np.log(-np.expm1(-x)))
    return 9 * R * quad(mode, 0, 1, epsabs=1e-12, limit=200)[0]


low_T_law = 4 * np.pi**4 / 5 * R * (T_N / theta_D)**3
assert abs(lattice_entropy(T_N) / low_T_law - 1) < 1e-5
C_lattice_peak = T_peak * (lattice_entropy(T_peak + 0.1)
                           - lattice_entropy(T_peak - 0.1)) / 0.2
assert C_lattice_peak > C_peak
assert lattice_entropy(T_N) < 0.05 * R * np.log(2)
E_extended = np.concatenate([E, np.full(12, E_multiplet)])
S_multiplet = R * (entropy(E_extended, T_room) - s_room)

# ---------- output
U = "J/(mol K)"
print(f"J = {J}, states = {n_states}, Lande g = {g_lande:.4f}")
print(f"B20 = {B20} K, B44 = {B44} K")
print("CEF doublets:", ", ".join(f"{x:.1f}" for x in E[::2]), "K")
print(f"first gap = {gap:.1f} K = {gap*k_B/e_charge*1e3:.2f} meV")
print(f"random CEF, J=9/2: largest pair splitting = {kramers_split:.1e}")
print(f"random CEF, J=4: smallest level spacing = {integer_split:.1e}")
print(f"R ln 2 = {R*np.log(2):.3f} {U}")
print(f"R ln 5 = {R*np.log(5):.3f} {U}")
print(f"R ln 10 = {R*np.log(10):.3f} {U}")
print(f"ln 2 / ln 10 = {np.log(2)/np.log(10):.4f}")
print(f"doublet <Jz> = {m_long:.3f}, transverse <Jx> = {m_trans:.3f}")
for name, t, i, m, s, sc in (
        ("A", T_N, I_low, M_low, s_low, s_cef_low),
        ("B", T_N_high, I_high, M_high, s_high, s_cef_high)):
    print(f"magnet {name}: T_N = {t:.0f} K, gap/T_N = {gap/t:.2f}")
    print(f"  exchange constant I = {i:.4f} K")
    print(f"  low-T <Jz> = {m:.3f}, moment = {g_lande*m:.3f} mu_B")
    print(f"  S(T_N), integral of dU/T = {R*s:.3f} {U}")
    print(f"  S(T_N), CEF levels only = {R*sc:.3f} {U}")
    print(f"  S(T_N)/(R ln 2) = {sc/np.log(2):.4f}")
print(f"free-ion full moment g*J = {g_lande*J:.3f} mu_B")
print(f"gap/T_N for 1% excess over R ln 2 = {x_one_percent:.2f}")
print(f"three ions: pair coupling = {pair_coupling} K, T = {T_window} K")
print(f"  entropy per ion/(R ln 2) = {s_window/np.log(2):.4f}")
print(f"magnet A, entropy above T_N = {R*s_above:.3f} {U}")
print(f"Schottky maxima above T_N: {n_maxima}")
print(f"highest maximum: T = {T_peak:.1f} K, C = {C_peak:.2f} {U}")
print(f"CEF level variance = {kappa2:.0f} K^2")
print(f"S_CEF(300 K) = {R*s_room:.3f} {U}")
print(f"  share of R ln 10 = {s_room/np.log(10):.4f}")
print(f"90% of R ln 10 at {T90:.0f} K, 99% at {T99:.0f} K")
print("Ising entropy at ordering / (R ln 2):")
print(f"  loop-free z=6: {s_tree6/np.log(2):.4f}")
print(f"  loop-free z=4: {s_tree4/np.log(2):.4f}")
print(f"  square lattice (strips): {s_square/np.log(2):.4f}")
print(f"  strip widths 8, 10: {strip[8]/np.log(2):.4f}, "
      f"{strip[10]/np.log(2):.4f}")
print(f"rough inputs: Debye {theta_D:.0f} K, gamma {gamma_el*1e3:.0f} "
      f"mJ/(mol K^2)")
print(f"lattice S at T_N = {lattice_entropy(T_N):.4f} {U}")
print(f"lattice S at 300 K = {lattice_entropy(T_room):.2f} {U}")
print(f"lattice C at Schottky maximum = {C_lattice_peak:.2f} {U}")
print(f"electron S at T_N = {gamma_el*T_N:.3f} {U}")
print(f"electron S at 300 K = {gamma_el*T_room:.2f} {U}")
print(f"J=11/2 at rough {E_multiplet:.0f} K adds {S_multiplet:.4f} {U} "
      f"at 300 K")
print("finished without a failed check")
```

Output:

```
J = 4.5, states = 10, Lande g = 0.7273
B20 = -5.0 K, B44 = 0.2 K
CEF doublets: 0.0, 112.3, 179.9, 305.2, 315.3 K
first gap = 112.3 K = 9.68 meV
random CEF, J=9/2: largest pair splitting = 1.1e-12
random CEF, J=4: smallest level spacing = 1.2e-01
R ln 2 = 5.763 J/(mol K)
R ln 5 = 13.382 J/(mol K)
R ln 10 = 19.145 J/(mol K)
ln 2 / ln 10 = 0.3010
doublet <Jz> = 4.455, transverse <Jx> = 0.124
magnet A: T_N = 5 K, gap/T_N = 22.46
  exchange constant I = 0.2517 K
  low-T <Jz> = 4.458, moment = 3.242 mu_B
  S(T_N), integral of dU/T = 5.763 J/(mol K)
  S(T_N), CEF levels only = 5.763 J/(mol K)
  S(T_N)/(R ln 2) = 1.0000
magnet B: T_N = 60 K, gap/T_N = 1.87
  exchange constant I = 3.3203 K
  low-T <Jz> = 4.475, moment = 3.255 mu_B
  S(T_N), integral of dU/T = 10.780 J/(mol K)
  S(T_N), CEF levels only = 10.780 J/(mol K)
  S(T_N)/(R ln 2) = 1.8705
free-ion full moment g*J = 3.273 mu_B
gap/T_N for 1% excess over R ln 2 = 7.06
three ions: pair coupling = 0.05 K, T = 12.0 K
  entropy per ion/(R ln 2) = 0.9980
magnet A, entropy above T_N = 13.382 J/(mol K)
Schottky maxima above T_N: 1
highest maximum: T = 68.9 K, C = 7.61 J/(mol K)
CEF level variance = 14186 K^2
S_CEF(300 K) = 18.480 J/(mol K)
  share of R ln 10 = 0.9653
90% of R ln 10 at 172 K, 99% at 561 K
Ising entropy at ordering / (R ln 2):
  loop-free z=6: 0.9129
  loop-free z=4: 0.8366
  square lattice (strips): 0.4421
  strip widths 8, 10: 0.4481, 0.4459
rough inputs: Debye 150 K, gamma 5 mJ/(mol K^2)
lattice S at T_N = 0.0240 J/(mol K)
lattice S at 300 K = 50.70 J/(mol K)
lattice C at Schottky maximum = 19.90 J/(mol K)
electron S at T_N = 0.025 J/(mol K)
electron S at 300 K = 1.50 J/(mol K)
J=11/2 at rough 2700 K adds 0.0199 J/(mol K) at 300 K
finished without a failed check
```
